# Shift current of a Rice-Mele chain from gauge-invariant link phases: verification in Python

```python
"""Shift current of a Rice-Mele chain from gauge-invariant link phases.

Result under test: with light E0*cos(w t) the dc current is kappa(w)*E0^2;
reversing the site-energy offset D reverses kappa and preserves the linear
conductivity sigma1.  The shift of an excited electron is
  R = A_c - A_v - d(arg r_cv)/dk,
computed from closed products of overlaps and velocity matrix elements.

Chain: site A at 0 (energy +D), site B at b (energy -D), period a,
hopping t1 across b and t2 across a-b.  Lower band full, spin factor 2.
Internal units: eV, nm, fs, elementary charge e.  Electron charge is -e.
Parameter tuple: (t1, t2, D, a, b).
"""
import numpy as np
from scipy import constants as sc

HBAR = sc.hbar / sc.e * 1e15          # eV fs
SPIN = 2.0


def bloch(k, p):
    """Bloch matrix and its k derivative, true site positions in the phases."""
    t1, t2, D, a, b = p
    c = a - b
    f = t1 * np.exp(1j * k * b) + t2 * np.exp(-1j * k * c)
    df = 1j * b * t1 * np.exp(1j * k * b) - 1j * c * t2 * np.exp(-1j * k * c)
    H = np.zeros((len(k), 2, 2), complex)
    dH = np.zeros_like(H)
    H[:, 0, 0], H[:, 1, 1] = D, -D
    H[:, 0, 1], H[:, 1, 0] = f, f.conj()
    dH[:, 0, 1], dH[:, 1, 0] = df, df.conj()
    return H, dH


def braket(x, y):
    return np.sum(x.conj() * y, axis=1)


def states(k, p, rng=None):
    """Gap, valence and conduction vectors, <c|dH/dk|v>; optional random phases."""
    H, dH = bloch(k, p)
    e, u = np.linalg.eigh(H)
    v, c = u[:, :, 0], u[:, :, 1]
    if rng is not None:
        v = v * np.exp(2j * np.pi * rng.random(len(k)))[:, None]
        c = c * np.exp(2j * np.pi * rng.random(len(k)))[:, None]
    vel = np.einsum('ki,kij,kj->k', c.conj(), dH, v)
    return e[:, 1] - e[:, 0], v, c, vel


def link_shift(p, n, rng=None):
    """Midpoints k, spacing, gap, |r_cv|^2 and shift R from link phases."""
    a = p[3]
    dk = 2 * np.pi / a / n
    ends = -np.pi / a + dk * np.arange(n + 1)
    mid = ends[:-1] + dk / 2
    _, v, c, vel = states(ends, p, rng)
    loop = (braket(c[:-1], c[1:]) * braket(v[1:], v[:-1])
            * vel[1:] * vel[:-1].conj())
    gap, _, _, vmid = states(mid, p)
    return mid, dk, gap, np.abs(vmid / gap)**2, -np.angle(loop) / dk


def gauss(x, s):
    return np.exp(-x**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))


def link_spectra(p, energy, width, n=2000):
    """Broadened kappa and sigma1 of one chain."""
    _, dk, gap, r2, shift = link_shift(p, n)
    g = gauss(np.atleast_1d(energy)[:, None] - gap, width)
    kappa = -SPIN / (4 * HBAR) * dk * (g @ (r2 * shift))
    sigma = SPIN / 2 * dk * (g @ (r2 * gap / HBAR))
    return kappa, sigma


def closed_geometry(cos_ka, p):
    """Closed forms: eps, |d eps/dk|, |r|^2 and |r|^2 R."""
    t1, t2, D, a, b = p
    c = a - b
    eps = np.sqrt(D**2 + t1**2 + t2**2 + 2 * t1 * t2 * cos_ka)
    slope = a * t1 * t2 * np.sqrt(1 - cos_ka**2) / eps
    d2 = (b * t1)**2 + (c * t2)**2 - 2 * b * c * t1 * t2 * cos_ka
    r2 = (d2 - slope**2) / (4 * eps**2)
    r2R = D * (c**3 * t2**2 - b**3 * t1**2
               + t1 * t2 * b * c * (b - c) * cos_ka) / (4 * eps**3)
    return eps, slope, r2, r2R


def closed_spectra(energy, p):
    """Unbroadened kappa and sigma1 inside the absorption band."""
    t1, t2, D, a, b = p
    cos_ka = ((energy / 2)**2 - D**2 - t1**2 - t2**2) / (2 * t1 * t2)
    _, slope, r2, r2R = closed_geometry(cos_ka, p)
    return (-SPIN / (4 * HBAR) * r2R / slope,
            SPIN / 2 * energy / HBAR * r2 / slope)


def energy_nodes(p, m=3000):
    """Nodes and weights that absorb the square-root edge singularities."""
    t1, t2, D = p[:3]
    lo, hi = 2 * np.hypot(D, t1 - t2), 2 * np.hypot(D, t1 + t2)
    th = (np.arange(m) + 0.5) * np.pi / m
    half = (hi - lo) / 2
    return (lo + hi) / 2 + half * np.cos(th), half * np.sin(th) * np.pi / m


def pulse_run(p, q0, tau, w0, n=400, dt=0.01):
    """Schroedinger dynamics with k -> k + q(t), q = e*A/hbar.

    Returns electrons displaced through a cross-section and energy absorbed
    per nm, both averaged over the two signs of the field (even part)."""
    t1, t2, D, a, b = p
    c = a - b
    dk = 2 * np.pi / a / n
    k = -np.pi / a + dk * (np.arange(n) + 0.5)
    gap, v, _, _ = states(k, p)
    u = np.tile(v[:, 0], (2, 1))
    w = np.tile(v[:, 1], (2, 1))
    sign = np.array([[1.0], [-1.0]])

    def q(t):
        return q0 * np.exp(-t**2 / (2 * tau**2)) * np.sin(w0 * t)

    moved = 0.0
    for j in range(int(round(14 * tau / dt))):
        t = -7 * tau + j * dt
        K = k + sign * q(t)
        df = 1j * b * t1 * np.exp(1j * K * b) - 1j * c * t2 * np.exp(-1j * K * c)
        moved += np.sum(2 * np.real(u.conj() * df * w)) / HBAR * dt
        K = k + sign * q(t + dt / 2)
        f = t1 * np.exp(1j * K * b) + t2 * np.exp(-1j * K * c)
        eps = np.sqrt(D**2 + np.abs(f)**2)
        co, si = np.cos(eps * dt / HBAR), np.sin(eps * dt / HBAR) / eps
        u, w = (co * u - 1j * si * (D * u + f * w),
                co * w - 1j * si * (f.conj() * u - D * w))
    f = t1 * np.exp(1j * k * b) + t2 * np.exp(-1j * k * c)
    en = D * (np.abs(u)**2 - np.abs(w)**2) + 2 * np.real(u.conj() * f * w)
    norm = SPIN * dk / (2 * np.pi) / 2
    return norm * moved, norm * np.sum(en + gap / 2)


# ---- example parameters (rough, regime of a Sb-S chain in SbSI) ----
t1, t2, D, a, b = 0.80, 0.60, 0.95, 0.41, 0.195
c = a - b
P = (t1, t2, D, a, b)
P_OFFSET = (t1, t2, -D, a, b)
P_POLAR = (t2, t1, D, a, c)
P_HALF = (t2, t1, D, a, b)            # hoppings exchanged, positions not
area, width, temperature = 0.21, 0.05, 280.0
eps_inf, photon, intensity = 9.0, 2.3, 1000.0     # -, eV, W/m^2
t_perp, spin_orbit, tau_relax = 0.05, 0.4, 10.0   # eV, eV, fs

# ---- link phases: gauge invariance and convergence to the closed form ----
mid, dk, gap, r2, shift = link_shift(P, 400)
shift_rnd = link_shift(P, 400, np.random.default_rng(1))[4]
gauge_change = np.max(np.abs(shift_rnd - shift))
assert gauge_change < 1e-9
errors = []
for n in (200, 400):
    km, _, gm, rm, sm = link_shift(P, n)
    eps_c, _, r2_c, r2R_c = closed_geometry(np.cos(km * a), P)
    assert np.allclose(gm, 2 * eps_c, rtol=1e-10)
    assert np.allclose(rm, r2_c, rtol=1e-8)
    errors.append(np.max(np.abs(sm - r2R_c / r2_c)))
assert 3.5 < errors[0] / errors[1] < 4.5

# ---- broadened spectra against the convolved closed form ----
grid = np.linspace(1.6, 3.7, 211)
kap, sig = link_spectra(P, grid, width)
nodes, wts = energy_nodes(P)
kc, s_c = closed_spectra(nodes, P)
G = gauss(grid[:, None] - nodes, width)
assert np.max(np.abs(G @ (kc * wts) - kap)) < 1e-4 * np.max(np.abs(kap))
assert np.max(np.abs(G @ (s_c * wts) - sig)) < 1e-4 * np.max(sig)

# ---- reversals ----
kap_m, sig_m = link_spectra(P_OFFSET, grid, width)
odd_error = np.max(np.abs(kap + kap_m)) / np.max(np.abs(kap))
even_error = np.max(np.abs(sig - sig_m)) / np.max(sig)
assert odd_error < 1e-8 and even_error < 1e-8
kap_p, sig_p = link_spectra(P_POLAR, grid, width)
assert np.max(np.abs(kap + kap_p)) < 1e-8 * np.max(np.abs(kap))
assert np.max(np.abs(sig - sig_p)) < 1e-8 * np.max(sig)
kap_h, _ = link_spectra(P_HALF, grid, width)
half_error = np.max(np.abs(kap + kap_h)) / np.max(np.abs(kap))
assert half_error > 0.05
kap_0, _ = link_spectra((t1, t2, 0.0, a, b), np.linspace(0.3, 3, 100), width)
assert np.max(np.abs(kap_0)) < 1e-8 * np.max(np.abs(kap))

# ---- zero of the shift at the gap edge for t1/t2 = (c/b)^2 ----
edge = link_shift(P, 2000)
edge0 = link_shift((t2 * (c / b)**2, t2, D, a, b), 2000)
assert abs(edge0[3][0] * edge0[4][0]) < 1e-3 * abs(edge[3][0] * edge[4][0])

# ---- optical sum rule ----
h = 1e-4
d2H = (bloch(mid + h, P)[1] - bloch(mid - h, P)[1]) / (2 * h)
val = states(mid, P)[1]
curv = np.real(np.einsum('ki,kij,kj->k', val.conj(), d2H, val))
sum_right = np.pi / 2 * SPIN / HBAR**2 * np.sum(curv) * dk / (2 * np.pi)
sum_left = np.sum(s_c * wts) / HBAR
assert abs(sum_left / sum_right - 1) < 1e-5

# ---- real-time pulse: no golden rule, no shift vector ----
q0, tau, pulse_energy = 0.004, 4.0, 2.6
w0 = pulse_energy / HBAR
moved, absorbed = pulse_run(P, q0, tau, w0)
moved_m, absorbed_m = pulse_run(P_OFFSET, q0, tau, w0)
w = nodes / HBAR
field2 = (HBAR * w * q0 * tau * np.sqrt(2 * np.pi) / 2
          * np.exp(-(w - w0)**2 * tau**2 / 2))**2
charge_pred = 2 / np.pi * np.sum(kc * field2 * wts) / HBAR
energy_pred = np.sum(s_c * field2 * wts) / HBAR / np.pi
charge, charge_m = -moved, -moved_m
assert abs(charge / charge_pred - 1) < 2e-3
assert abs(absorbed / energy_pred - 1) < 2e-3
assert abs(charge_m / charge + 1) < 1e-4
assert abs(absorbed_m / absorbed - 1) < 1e-4

# ---- engineering units ----
to_uA = sc.e * 1e15 * 1e6 / area                 # kappa -> uA/V^2
to_Sm = sc.e * 1e15 * 1e9 / area                 # sigma1 -> S/m
n_index = np.sqrt(eps_inf)
to_alpha = to_Sm / (n_index * sc.epsilon_0 * sc.c) / 100   # -> 1/cm
ip = np.argmax(np.abs(kap))
k_ph, s_ph = (x[0] for x in link_spectra(P, photon, width))
E0 = np.sqrt(2 * intensity / (n_index * sc.epsilon_0 * sc.c))   # V/m
J = k_ph * to_uA * E0**2 * 1e-4                  # uA/cm^2

# ---- shift at the photon energy, two ways ----
ks, ss = closed_spectra(np.array([photon]), P)
R_ph = (-2 * photon * ks / ss)[0]
R_link = np.interp(photon, gap[:200], shift[:200])
assert abs(R_link / R_ph - 1) < 1e-3

# ---- sizes of neglected effects ----
e_gap = 2 * np.hypot(D, t1 - t2)
e_top = 2 * np.hypot(D, t1 + t2)
edge_curv = t1 * t2 * a**2 / (e_gap / 2)         # gap(q) = e_gap + edge_curv q^2
num_curv = (edge[2][1] - edge[2][0]) / (2 * edge[1]**2)
assert abs(num_curv / edge_curv - 1) < 1e-3
mu = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18 / edge_curv
rydberg = sc.physical_constants['Rydberg constant times hc in eV'][0]
binding = rydberg * mu / eps_inf**2
carriers = np.exp(-e_gap * sc.e / (2 * sc.k * temperature))
q_perp = (np.arange(16) + 0.5) * 2 * np.pi / 16
k_perp = np.mean([link_spectra((t1, t2, D + 2 * t_perp * np.cos(x), a, b),
                               photon, width)[0][0] for x in q_perp])
k_centre = link_spectra((t1, t2, D, a, a / 2), photon, width)[0][0]
cos_ph = ((photon / 2)**2 - D**2 - t1**2 - t2**2) / (2 * t1 * t2)
_, slope_ph, r2_ph, _ = closed_geometry(cos_ph, P)
path = 2 * slope_ph / HBAR * tau_relax
coupling = E0 * 1e-9 * np.sqrt(r2_ph)            # eV

print(f"period a = {a} nm, b = {b} nm, c = {c:.3f} nm")
print(f"t1 = {t1} eV, t2 = {t2} eV, offset D = {D} eV")
print(f"area per chain = {area} nm^2, broadening = {width} eV")
print(f"absorption band from {e_gap:.3f} to {e_top:.3f} eV")
print(f"random phases change R by at most {gauge_change:.1e} nm")
print(f"largest error of link R: {errors[0]:.2e} nm (200 links)")
print(f"largest error of link R: {errors[1]:.2e} nm (400 links)")
print(f"R at gap edge = {shift[0]:.4f} nm, at zone centre = {shift[200]:.4f} nm")
print(f"|r_cv| at gap edge = {np.sqrt(r2[0]):.4f} nm, "
      f"zone centre = {np.sqrt(r2[200]):.4f} nm")
print("photon eV | kappa(+D) uA/V^2 | kappa(-D) uA/V^2 | "
      "alpha(+D) 1/cm | alpha(-D) 1/cm")
for e in (1.8, 1.9, 2.0, 2.3, 2.6, 2.9, 3.2, 3.4):
    x, y = link_spectra(P, e, width)
    xm, ym = link_spectra(P_OFFSET, e, width)
    print(f"{e:.1f} | {x[0]*to_uA:.4f} | {xm[0]*to_uA:.4f} | "
          f"{y[0]*to_alpha:.3e} | {ym[0]*to_alpha:.3e}")
print(f"largest |kappa|: {kap[ip]*to_uA:.4f} uA/V^2 at {grid[ip]:.2f} eV")
print(f"same in convention sigma2 = 2 kappa: {2*kap[ip]*to_uA:.4f} uA/V^2")
print(f"relative failure of kappa(-D) = -kappa(D): {odd_error:.1e}")
print(f"relative failure of sigma1(-D) = sigma1(D): {even_error:.1e}")
print(f"hoppings swapped, positions not: mismatch {half_error:.3f} of peak")
print(f"hopping ratio t1/t2 = {t1/t2:.4f}; edge zero at {(c/b)**2:.4f}")
print(f"sum rule, left/right = {sum_left/sum_right:.8f}")
print(f"pulse: centre {pulse_energy} eV, tau = {tau} fs, "
      f"peak e*A/hbar = {q0} 1/nm")
print(f"pulse charge, dynamics: +D {charge:.5e} e, -D {charge_m:.5e} e")
print(f"pulse charge, from kappa: {charge_pred:.5e} e")
print(f"pulse energy, dynamics: +D {absorbed:.5e}, -D {absorbed_m:.5e} eV/nm")
print(f"pulse energy, from sigma1: {energy_pred:.5e} eV/nm")
print(f"at {photon} eV: R = {R_ph:.4f} nm (links {R_link:.4f} nm)")
print(f"intensity {intensity*1e-4:.2f} W/cm^2, index {n_index:.1f}: "
      f"E0 = {E0*1e-2:.3f} V/cm")
print(f"local shift current density = {J:.3f} uA/cm^2")
print(f"reduced mass = {mu:.3f} m_e; pair binding = {binding*1e3:.1f} meV "
      f"(eps = {eps_inf})")
print(f"thermal factor exp(-gap/2kT) at {temperature:.0f} K = {carriers:.1e}")
print(f"transverse hopping {t_perp} eV: kappa({photon} eV) changes by "
      f"{100*(k_perp/k_ph-1):.1f} %")
print(f"B at mid-cell instead of b: kappa({photon} eV) changes by "
      f"{100*(k_centre/k_ph-1):.1f} %")
print(f"spin-orbit {spin_orbit} eV / gap = {spin_orbit/e_gap:.3f}")
print(f"light coupling e*E0*|r| = {coupling:.2e} eV")
print(f"electron-hole path in {tau_relax:.0f} fs = {path:.3f} nm; "
      f"asymmetry equal to shift = {100*abs(R_ph)/path:.2f} %")
print("all assertions hold")
```

It prints:

```
period a = 0.41 nm, b = 0.195 nm, c = 0.215 nm
t1 = 0.8 eV, t2 = 0.6 eV, offset D = 0.95 eV
area per chain = 0.21 nm^2, broadening = 0.05 eV
absorption band from 1.942 to 3.384 eV
random phases change R by at most 1.2e-14 nm
largest error of link R: 8.91e-04 nm (200 links)
largest error of link R: 2.25e-04 nm (400 links)
R at gap edge = -0.0092 nm, at zone centre = -1.2085 nm
|r_cv| at gap edge = 0.1468 nm, zone centre = 0.0080 nm
photon eV | kappa(+D) uA/V^2 | kappa(-D) uA/V^2 | alpha(+D) 1/cm | alpha(-D) 1/cm
1.8 | 0.0130 | -0.0130 | 6.830e+03 | 6.830e+03
1.9 | 0.7826 | -0.7826 | 4.075e+05 | 4.075e+05
2.0 | 1.7293 | -1.7293 | 8.694e+05 | 8.694e+05
2.3 | 0.6191 | -0.6191 | 2.199e+05 | 2.199e+05
2.6 | 0.4592 | -0.4592 | 1.073e+05 | 1.073e+05
2.9 | 0.4273 | -0.4273 | 5.687e+04 | 5.687e+04
3.2 | 0.5576 | -0.5576 | 2.740e+04 | 2.740e+04
3.4 | 0.6558 | -0.6558 | 7.632e+03 | 7.632e+03
largest |kappa|: 1.7996 uA/V^2 at 1.98 eV
same in convention sigma2 = 2 kappa: 3.5992 uA/V^2
relative failure of kappa(-D) = -kappa(D): 2.7e-14
relative failure of sigma1(-D) = sigma1(D): 2.3e-16
hoppings swapped, positions not: mismatch 4.224 of peak
hopping ratio t1/t2 = 1.3333; edge zero at 1.2156
sum rule, left/right = 1.00000000
pulse: centre 2.6 eV, tau = 4.0 fs, peak e*A/hbar = 0.004 1/nm
pulse charge, dynamics: +D 4.66631e-07 e, -D -4.66631e-07 e
pulse charge, from kappa: 4.66666e-07 e
pulse energy, dynamics: +D 4.33660e-05, -D 4.33660e-05 eV/nm
pulse energy, from sigma1: 4.33720e-05 eV/nm
at 2.3 eV: R = -0.0164 nm (links -0.0164 nm)
intensity 0.10 W/cm^2, index 3.0: E0 = 5.012 V/cm
local shift current density = 15.550 uA/cm^2
reduced mass = 0.458 m_e; pair binding = 77.0 meV (eps = 9.0)
thermal factor exp(-gap/2kT) at 280 K = 3.4e-18
transverse hopping 0.05 eV: kappa(2.3 eV) changes by 6.2 %
B at mid-cell instead of b: kappa(2.3 eV) changes by 161.5 %
spin-orbit 0.4 eV / gap = 0.206
light coupling e*E0*|r| = 4.71e-08 eV
electron-hole path in 10 fs = 4.144 nm; asymmetry equal to shift = 0.39 %
all assertions hold
```
